# Closing a semiconducting nanotube's gap with a third of a flux quantum: verification in Python

```python
"""
Result under test: axial magnetic flux Phi = flux * h/e closes the gap of a
semiconducting (n,m) carbon nanotube first at flux = 1/3 (equal hoppings, flux
phase taken along circular arcs, no Zeeman energy).
Near closure: gap = (4 hbar v / d) * min(|flux - 1/3|, |flux - 2/3|), 0<=flux<=1.
Symbols: gamma0 hopping (eV), a graphene lattice constant (nm), d diameter (nm),
hbar v = sqrt(3)/2 * a * gamma0 (eV nm), kappa = axial Bloch phase per tube cell.
"""
from math import gcd
import numpy as np
from scipy import constants as sc
from scipy.linalg import svdvals, eigvalsh
from scipy.optimize import minimize_scalar, brentq

gamma0 = 2.7
a = 0.246
hbar_v = np.sqrt(3) / 2 * a * gamma0
velocity = hbar_v * 1e-9 * sc.e / sc.hbar
flux_quantum = sc.h / sc.e * 1e18            # T nm^2
mu_B = sc.physical_constants["Bohr magneton in eV/T"][0]
k_B = sc.k / sc.e                            # eV/K


def axial_vector(n, m):
    g = gcd(2 * n + m, 2 * m + n)
    return (2 * m + n) // g, -((2 * n + m) // g)


def hopping_block(n, m, flux, kappa, uniform_gauge=False, curved=False):
    """Real-space A-to-B hopping matrix of one tube cell.
    The flux phase sits on a seam, or is spread evenly along the circumference.
    curved=True weakens each bond by the cosine of its orbital misalignment."""
    t1, t2 = axial_vector(n, m)
    size = m * t1 - n * t2
    cells = []
    for i in range(min(0, n, t1, n + t1), max(0, n, t1, n + t1) + 1):
        for j in range(min(0, m, t2, m + t2), max(0, m, t2, m + t2) + 1):
            if 0 <= j * t1 - i * t2 < size and 0 <= m * i - n * j < size:
                cells.append((i, j))
    assert len(cells) == size
    index = {cell: s for s, cell in enumerate(cells)}
    block = np.zeros((size, size), complex)
    for row, (i, j) in enumerate(cells):
        for di, dj in ((0, 0), (-1, 0), (0, -1)):
            p, q = i + di, j + dj
            winding = (q * t1 - p * t2) // size
            shift = (m * p - n * q) // size
            home = (p - winding * n - shift * t1, q - winding * m - shift * t2)
            turn = ((dj + 1 / 3) * t1 - (di + 1 / 3) * t2) / size
            angle = 2 * np.pi * flux * (turn if uniform_gauge else winding)
            strength = gamma0 * (np.cos(2 * np.pi * turn) if curved else 1.0)
            block[row, index[home]] -= strength * np.exp(1j * (angle + kappa * shift))
    return block


def full_spectrum(block):
    zero = np.zeros_like(block)
    return eigvalsh(np.block([[zero, block], [block.conj().T, zero]]))


def sliding_line_spectrum(n, m, flux, kappa):
    """Graphene bands on the lines k.C = 2 pi (j + flux), at k.T = kappa."""
    t1, t2 = axial_vector(n, m)
    size = m * t1 - n * t2
    lines = 2 * np.pi * (np.arange(size) + flux)
    rhs = np.vstack([lines, np.full(size, kappa)])
    th1, th2 = np.linalg.solve(np.array([[n, m], [t1, t2]], float), rhs)
    energy = gamma0 * np.abs(1 + np.exp(-1j * th1) + np.exp(-1j * th2))
    return np.sort(np.concatenate([energy, -energy]))


def scanned_gap(n, m, flux):
    """Smallest direct gap over the whole axial zone, from real-space matrices."""
    def gap_at(kappa):
        return 2 * svdvals(hopping_block(n, m, flux, kappa))[-1]
    grid = np.linspace(-np.pi, np.pi, 60, endpoint=False)
    step = grid[1] - grid[0]
    values = np.array([gap_at(x) for x in grid])
    best = values.min()
    is_min = (values <= np.roll(values, 1)) & (values <= np.roll(values, -1))
    for x in grid[is_min]:
        found = minimize_scalar(gap_at, bounds=(x - step, x + step),
                                method="bounded", options={"xatol": 1e-9})
        best = min(best, found.fun)
    return best


def zigzag_gap(n, flux):
    beta = np.pi * (np.arange(n) + flux) / n
    return 2 * gamma0 * np.min(np.abs(1 - 2 * np.abs(np.cos(beta))))


def linear_gap(d, flux):
    return 4 * hbar_v / d * min(abs(flux - 1 / 3), abs(flux - 2 / 3))


# Quantization rule and gauge freedom, at generic flux and axial phase
for n, m in ((7, 0), (4, 2), (6, 2), (4, 1)):
    seam = full_spectrum(hopping_block(n, m, 0.137, 0.71))
    even = full_spectrum(hopping_block(n, m, 0.137, 0.71, uniform_gauge=True))
    shifted = full_spectrum(hopping_block(n, m, 1.137, 0.71, uniform_gauge=True))
    assert np.allclose(seam, sliding_line_spectrum(n, m, 0.137, 0.71), atol=1e-9)
    assert np.allclose(seam, even, atol=1e-9)
    assert np.allclose(seam, shifted, atol=1e-9)

# Closing fluxes of both semiconducting classes, and a metallic control
print("Gaps of small tubes from real-space matrices (eV):")
for n, m in ((7, 0), (4, 2), (6, 2), (4, 1)):
    fluxes = (0, 0.2, 1 / 3, 0.5, 2 / 3)
    gaps = [scanned_gap(n, m, x) for x in fluxes]
    for x, gap in zip(fluxes, gaps):
        closed = any(abs((s * (n - m) / 3 - x) - round(s * (n - m) / 3 - x)) < 1e-9
                     for s in (1, -1))
        # the minimum over kappa is located to about 1e-8, hence 1e-6 eV
        assert gap < 1e-6 if closed else gap > 0.1
    print(f" ({n},{m}) flux 0, 0.2, 1/3, 1/2, 2/3: "
          + ", ".join(f"{abs(g):.4f}" for g in gaps))
assert abs(scanned_gap(7, 0, 0.2) - zigzag_gap(7, 0.2)) < 1e-6

# Large tube: real-space lattice against the closed form and the linear law
n_big = 383
d_big = n_big * a / np.pi
for x in (0.0, 0.2, 0.5):
    lattice = 2 * svdvals(hopping_block(n_big, 0, x, 0.0))[-1]
    assert abs(lattice - zigzag_gap(n_big, x)) < 1e-9
    # corrections to the linear bands are of relative order a/d
    assert abs(lattice / linear_gap(d_big, x) - 1) < 2e-3
assert zigzag_gap(n_big, 1 / 3) < 1e-10


def closing_field(d):
    return 4 * flux_quantum / (3 * np.pi * d**2)


def zeeman_closing(d):
    return 1 / (3 * (1 + 2 * sc.hbar / (sc.m_e * velocity * d * 1e-9)))


B_big = closing_field(d_big)
root = brentq(lambda x: zigzag_gap(n_big, x)
              - 2 * mu_B * x * flux_quantum / (np.pi * d_big**2 / 4), 0.0, 1 / 3)
assert abs(root - zeeman_closing(d_big)) < 1e-6


# Curvature estimate: only misalignment of neighbouring pi orbitals. The sigma part
# of the hopping between tilted orbitals, also of order 1/n^2, is left out, so the
# estimate exaggerates the shift of the closing flux.
def curved_closing(n):
    position = n / np.pi * np.arccos(1 / (2 * np.cos(np.pi / n)))
    return abs(position - round(position))


for n in (7, 19, 20):
    assert svdvals(hopping_block(n, 0, curved_closing(n), 0.0, curved=True))[-1] < 1e-9
curvature_gap = 2 * svdvals(hopping_block(n_big, 0, 1 / 3, 0.0, curved=True))[-1]


# Midgap tunnelling at zero flux: transmission falls as exp(-exponent)
def green_exponent(n, length):
    """From end-to-end zero-energy Green functions of the lowest zigzag subband,
    a chain with alternating hoppings 1 and 2|cos(pi j/n)| (units of gamma0)."""
    ratios = 2 * np.abs(np.cos(np.pi * np.arange(n) / n))
    ratio = ratios[np.argmin(np.abs(ratios - 1))]

    def end_to_end(dimers):
        bonds = np.tile([max(ratio, 1.0), min(ratio, 1.0)], dimers)[:-1]
        chain = np.diag(bonds, 1) + np.diag(bonds, -1)
        source = np.zeros(2 * dimers)
        source[0] = 1
        return abs(np.linalg.solve(chain, source)[-1])

    added_length = 100 * np.sqrt(3) * a / 2
    return 2 * length * np.log(end_to_end(150) / end_to_end(250)) / added_length


def linear_exponent(n, length):
    return linear_gap(n * a / np.pi, 0) * length / hbar_v


def lattice_correction(n):
    """First relative correction to the linear exponent; sign set by n modulo 3."""
    sign = 1 if n % 3 == 2 else -1
    return sign * 2 * np.pi / (3 * np.sqrt(3) * n)


length = 1000.0
for n in (n_big, n_big - 1):
    deviation = green_exponent(n, length) / linear_exponent(n, length) - 1
    # what remains is of relative order 1/n^2, about 1e-5
    assert abs(deviation - lattice_correction(n)) < 3e-5

print(f"Hopping gamma0 (rough): {gamma0:.2f} eV")
print(f"Lattice constant a: {a:.3f} nm")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"Band velocity v: {velocity:.3e} m/s")
print(f"Flux quantum h/e: {flux_quantum:.2f} T nm^2")
print(f"Large tube ({n_big},0), remainder of n/3: {n_big % 3}")
print(f"Diameter: {d_big:.2f} nm")
print(f"Cross-section: {np.pi * d_big**2 / 4:.1f} nm^2")
for label, x in (("0", 0), ("1/6", 1 / 6), ("1/3", 1 / 3), ("1/2", 0.5),
                 ("2/3", 2 / 3), ("1", 1)):
    print(f" flux {label}: field {3 * x * B_big:.3f} T, lattice gap "
          f"{1e3 * zigzag_gap(n_big, x):.3f} meV, linear law "
          f"{1e3 * linear_gap(d_big, x):.3f} meV")
print(f"Closing field, large tube if round and unstrained: {B_big:.3f} T")
print(f"Zeeman splitting there (g=2): {1e3 * 2 * mu_B * B_big:.3f} meV")
print(f"Flux where opposite-spin bands meet: {zeeman_closing(d_big):.4f} h/e")
print(f"Same flux by root finding on lattice: {root:.4f} h/e")
print(f"Curvature gap left at flux 1/3 (overestimate): {1e3 * curvature_gap:.3f} meV")
print(f"Closing flux with that curvature: {curved_closing(n_big):.4f} h/e")
x = np.pi / n_big
print(f"Relative flux between bonds and arcs: {1 - np.sin(x) / x:.1e}")
for T in (4.2, 300.0):
    print(f"Thermal energy at {T:.1f} K: {1e3 * k_B * T:.3f} meV; "
          f"zero-flux half-gap / kT: {linear_gap(d_big, 0) / (2 * k_B * T):.2f}")
print(f"Channel length: {length:.0f} nm")
print(f"Level spacing pi hbar v / L: {1e3 * np.pi * hbar_v / length:.2f} meV")
print(f"Midgap tunnelling exponent, linear law: {linear_exponent(n_big, length):.2f}")
print(f"Same exponent, lattice Green function: {green_exponent(n_big, length):.2f}")
print(f"Relative lattice correction, formula: {lattice_correction(n_big):.5f}")
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * d_big * 1e-9)
print(f"Unscreened Coulomb energy at distance d: {1e3 * coulomb:.1f} meV")

n_fet = 19
d_fet = n_fet * a / np.pi
B_fet = closing_field(d_fet)
flux_10T = 10 * np.pi * d_fet**2 / 4 / flux_quantum
print(f"Transistor tube ({n_fet},0) diameter: {d_fet:.3f} nm")
print(f" zero-flux gap, lattice: {zigzag_gap(n_fet, 0):.3f} eV")
print(f" zero-flux gap, linear law: {linear_gap(d_fet, 0):.3f} eV")
print(f" closing field without curvature: {B_fet:.0f} T")
print(f" Zeeman splitting at closing field: {1e3 * 2 * mu_B * B_fet:.1f} meV")
print(f" flux where opposite-spin bands meet, without curvature: {zeeman_closing(d_fet):.3f} h/e")
print(f" flux at 10 T: {flux_10T:.5f} h/e")
drop = zigzag_gap(n_fet, 0) - zigzag_gap(n_fet, flux_10T)
print(f" orbital gap reduction at 10 T, lattice: {1e3 * drop:.2f} meV")
print("success")
```

Output:

```
Gaps of small tubes from real-space matrices (eV):
 (7,0) flux 0, 0.2, 1/3, 1/2, 2/3: 1.3337, 0.5497, 0.0000, 0.7141, 0.0000
 (4,2) flux 0, 0.2, 1/3, 1/2, 2/3: 1.8751, 0.7476, 0.0000, 0.9078, 0.0000
 (6,2) flux 0, 0.2, 1/3, 1/2, 2/3: 1.3075, 0.5359, 0.0000, 0.6886, 0.0000
 (4,1) flux 0, 0.2, 1/3, 1/2, 2/3: 0.0000, 1.2338, 1.9923, 2.8541, 1.9923
Hopping gamma0 (rough): 2.70 eV
Lattice constant a: 0.246 nm
hbar v: 0.5752 eV nm
Band velocity v: 8.739e+05 m/s
Flux quantum h/e: 4135.67 T nm^2
Large tube (383,0), remainder of n/3: 2
Diameter: 29.99 nm
Cross-section: 706.4 nm^2
 flux 0: field 0.000 T, lattice gap 25.593 meV, linear law 25.573 meV
 flux 1/6: field 0.976 T, lattice gap 12.792 meV, linear law 12.787 meV
 flux 1/3: field 1.951 T, lattice gap 0.000 meV, linear law 0.000 meV
 flux 1/2: field 2.927 T, lattice gap 12.782 meV, linear law 12.787 meV
 flux 2/3: field 3.903 T, lattice gap 0.000 meV, linear law 0.000 meV
 flux 1: field 5.854 T, lattice gap 25.593 meV, linear law 25.573 meV
Closing field, large tube if round and unstrained: 1.951 T
Zeeman splitting there (g=2): 0.226 meV
Flux where opposite-spin bands meet: 0.3304 h/e
Same flux by root finding on lattice: 0.3304 h/e
Curvature gap left at flux 1/3 (overestimate): 0.182 meV
Closing flux with that curvature: 0.3357 h/e
Relative flux between bonds and arcs: 1.1e-05
Thermal energy at 4.2 K: 0.362 meV; zero-flux half-gap / kT: 35.33
Thermal energy at 300.0 K: 25.852 meV; zero-flux half-gap / kT: 0.49
Channel length: 1000 nm
Level spacing pi hbar v / L: 1.81 meV
Midgap tunnelling exponent, linear law: 44.46
Same exponent, lattice Green function: 44.60
Relative lattice correction, formula: 0.00316
Unscreened Coulomb energy at distance d: 48.0 meV
Transistor tube (19,0) diameter: 1.488 nm
 zero-flux gap, lattice: 0.507 eV
 zero-flux gap, linear law: 0.516 eV
 closing field without curvature: 793 T
 Zeeman splitting at closing field: 91.8 meV
 flux where opposite-spin bands meet, without curvature: 0.283 h/e
 flux at 10 T: 0.00420 h/e
 orbital gap reduction at 10 T, lattice: 6.29 meV
success
```
